# Why the adiabatic zero-point shift diverges in polar crystals: a numerical check

```python
# Result under test: the zero-point shift of a band minimum coupled to polar
# LO phonons.  Second-order sum over phonon wavevectors q:
#   adiabatic:        -sum |g|^2 / (hbar^2 q^2/2m)          -> diverges
#   phonon retained:  -sum |g|^2 / (hbar^2 q^2/2m + hbar w) -> -alpha hbar w
# with |g|^2 = 2 pi e^2 hbar w K/(V q^2), K = 1/eps_inf - 1/eps_0 (Gaussian),
# q0 = sqrt(2 m w/hbar), alpha = e^2 K q0/(2 hbar w).
# Energies in eV and lengths in nm, or, where noted, in hbar w and 1/q0.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi

# ---------- input: rough typical values in the regime of MgO ----------
mass_ratio, eps_inf, eps_0 = 0.35, 3.0, 10.0
phonon = 0.080          # LO phonon energy, eV
lattice = 0.42          # cubic lattice constant, nm
gap = 7.8               # band gap, eV, used only for nonparabolicity
temperature = 300.0     # K

e2 = sc.e / (4 * pi * sc.epsilon_0) * 1e9                       # eV nm
kin = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e * 1e18      # eV nm^2
K = 1 / eps_inf - 1 / eps_0
q0 = np.sqrt(phonon / kin)
alpha = e2 * K * q0 / (2 * phonon)
shift = -alpha * phonon
cell_volume = lattice**3 / 4
q_zone = (6 * pi**2 / cell_volume)**(1 / 3)


def g2V(q):
    """Squared coupling times crystal volume, eV^2 nm^3."""
    return 2 * pi * e2 * phonon * K / q**2


# ---------- coupling from ionic displacements (symbolic) ----------
E, Z, M, v, N, wT, ei, h, q = sp.symbols('E Z M v N wT ei h q', positive=True)
wL = sp.sqrt(wT**2 + 4 * sp.pi * E**2 * Z**2 / (M * v * ei))
e_static = ei + 4 * sp.pi * E**2 * Z**2 / (M * v * wT**2)
g_ionic = (4 * sp.pi * E**2 * Z / (v * ei * q))**2 * h / (2 * M * wL * N)
g_diel = 2 * sp.pi * E**2 * h * wL * (1 / ei - 1 / e_static) / (N * v * q**2)
assert sp.simplify(g_ionic / g_diel - 1) == 0

# ---------- lattice-mediated energy of two static charges ----------
r = 1.0


def amplitude(x):
    return x * g2V(x) / (r * phonon)


near = quad(lambda x: amplitude(x) * np.sin(x * r), 0, 1)[0]
far = quad(amplitude, 1, np.inf, weight='sin', wvar=r)[0]
static_pair = -2 * (near + far) / (2 * pi**2)
assert abs(static_pair / (-e2 * K / r) - 1) < 1e-5


# ---------- one pair of modes +q, -q: frozen and moving lattice ----------
# Units here: hbar w = 1 and 1/q0 = 1, so the kinetic energy is q^2.
def moving_pair(qq, g, nmax=5):
    """Ground energy at zero total momentum by diagonalization."""
    n = np.arange(nmax + 1)
    num, one = np.diag(n.astype(float)), np.eye(nmax + 1)
    x = np.diag(np.sqrt(n[1:]), 1)
    x = x + x.T
    n1, n2 = np.kron(num, one), np.kron(one, num)
    H = qq**2 * (n1 - n2) @ (n1 - n2) + n1 + n2
    H = H + g * (np.kron(x, one) + np.kron(one, x))
    return np.linalg.eigvalsh(H)[0]


def frozen_pair(qq, g, M=12):
    """Electron energy in a static wave, averaged over zero-point motion."""
    s, w = np.polynomial.laguerre.laggauss(24)
    k2 = np.diag((qq * np.arange(-M, M + 1.0))**2)
    hop = np.eye(2 * M + 1, k=1) + np.eye(2 * M + 1, k=-1)
    en = [np.linalg.eigvalsh(k2 + g * np.sqrt(si) * hop)[0] for si in s]
    return float(np.dot(w, en))


g = 0.002
pair_rows = []
for qq in (10.0, 0.5, 0.05):
    fr, mo = frozen_pair(qq, g), moving_pair(qq, g)
    pair_rows.append((qq, fr / g**2, mo / g**2, -2 / qq**2))
    assert abs(mo / (-2 * g**2 / (qq**2 + 1)) - 1) < 1e-3
    if qq >= 0.5:   # here the static wave is weak against q^2
        assert abs(fr / (-2 * g**2 / qq**2) - 1) < 1e-3
    else:           # here second order fails, but the average is bounded
        assert abs(fr) < 2 * g**2 / qq**2 and abs(fr) < np.sqrt(pi) * g
        assert fr / mo > 50

# ---------- small-q power of the radial integrand, cosine band ----------
b = cell_volume**(1 / 3)
mu, wmu = np.polynomial.legendre.leggauss(16)
phi = 2 * pi * (np.arange(32) + 0.5) / 32
MU, PHI = np.meshgrid(mu, phi, indexing='ij')
sn = np.sqrt(1 - MU**2)
dirs = np.array([sn * np.cos(PHI), sn * np.sin(PHI), MU])


def radial(x, energy, polar=True):
    band = 2 * kin / b**2 * np.sum(1 - np.cos(x * b * dirs), axis=0)
    mean = np.dot(wmu, np.mean(1 / (band + energy), axis=1)) / 2
    return x**2 * (g2V(x) if polar else 1.0) * mean


def power(*args):
    return np.log(radial(0.04, *args) / radial(0.02, *args)) / np.log(2)


p_ad, p_ret, p_non = power(0.0), power(phonon), power(0.0, False)
assert abs(p_ad + 2) < 0.01 and abs(p_ret) < 0.01 and abs(p_non) < 0.01


# ---------- radial integrals in physical units ----------
def integral(energy, lo, hi, band=lambda x: kin * x**2):
    f = lambda x: x**2 * g2V(x) / (band(x) + energy)
    return -quad(f, lo, hi, limit=300)[0] / (2 * pi**2)


retained = integral(phonon, 0, np.inf)
assert abs(retained / shift - 1) < 1e-6
cut_rows = []
for qmin in (0.1, 0.01):
    val = integral(0.0, qmin, np.inf)
    cut_rows.append((qmin, val))
    assert abs(val / (2 * shift / pi * q0 / qmin) - 1) < 1e-6

# ---------- adiabatic formula with an imaginary broadening ----------
broad_rows = []
for delta in (0.001, 0.010, 0.100):
    f = lambda x: x**2 * g2V(x) * kin * x**2 / (kin**2 * x**4 + delta**2)
    val = -(quad(f, 0, 1)[0] + quad(f, 1, np.inf)[0]) / (2 * pi**2)
    broad_rows.append((delta, val))
    assert abs(val / (shift * np.sqrt(phonon / (2 * delta))) - 1) < 1e-5

# ---------- adiabatic formula away from the minimum (hbar w, 1/q0) ----------
k = 0.1
xq = 0.07
ang = quad(lambda m: 1 / (2 * k * xq), -1, 1, weight='cauchy',
           wvar=-xq / (2 * k))[0]


def angular(x):
    return np.log(abs((x + 2 * k) / (x - 2 * k))) / (2 * k * x)


assert abs(ang / angular(xq) - 1) < 1e-6
off_edge = -(quad(angular, 0, 2 * k)[0] + quad(angular, 2 * k, 1)[0]
             + quad(angular, 1, np.inf)[0]) / pi
assert abs(off_edge / (-pi / (4 * k)) - 1) < 1e-5

# ---------- uniform grids without q = 0, cubic zone (alpha hbar w) ----------
grid_rows = []
for n in (21, 41, 81, 161):
    L = n * b * q0
    c = (2 * pi / L * np.arange(-(n // 2), n // 2 + 1))**2
    Q2 = c[:, None, None] + c[None, :, None] + c[None, None, :]
    Q2[n // 2, n // 2, n // 2] = np.inf
    ad = -4 * pi / L**3 * np.sum(1 / Q2**2)
    Q2[n // 2, n // 2, n // 2] = 1e300
    re = -4 * pi / L**3 * np.sum(1 / Q2 / (Q2 + 1))
    q_sphere = 2 * pi / L * (3 / (4 * pi))**(1 / 3)
    grid_rows.append((n, L, ad, re, re - 2 / pi * np.arctan(q_sphere)))
# Continuum value over the same cube, integrated along rays to its faces.
u, wu = np.polynomial.legendre.leggauss(40)
rho = np.sqrt(1 + u[:, None]**2 + u[None, :]**2)
half = pi / (b * q0)
cube = -6 * np.sum(np.outer(wu, wu) * np.arctan(half * rho) / rho**3)
cube = cube / (2 * pi**2)
G = np.array(grid_rows)
slopes = np.diff(G[:, 2]) / np.diff(G[:, 1])
assert slopes[-1] < 0 and abs(slopes[-1] / slopes[-2] - 1) < 5e-3
# Eliminating the 1/L error leaves terms of order 1/L^3, about 0.002 here.
extrap = (G[3, 3] * G[3, 1] - G[2, 3] * G[2, 1]) / (G[3, 1] - G[2, 1])
assert abs(extrap - cube) < 4e-3
assert abs(G[3, 4] - cube) < abs(G[3, 3] - cube) / 5

# ---------- supercell length at which static perturbation theory fails ------
L_fail = brentq(lambda L: np.sqrt(g2V(2 * pi / L) / L**3)
                - kin * (2 * pi / L)**2, 1, 1000)

# ---------- neglected effects ----------
zone = integral(phonon, 0, q_zone)
assert abs(zone / (2 * shift / pi * np.arctan(q_zone / q0)) - 1) < 1e-6
kane = integral(phonon, 0, q_zone, lambda x: gap / 2 *
                (np.sqrt(1 + 4 * kin * x**2 / gap) - 1))

# Fourth order: formula checked on one mode pair, then used in the continuum.
qs, D = np.array([1.0, -1.0]), 2.0
D12 = (qs[:, None] + qs[None, :])**2 + 2
fourth_pair = -np.sum(2 / (D**2 * D12)) + (2 / D) * (2 / D**2)
gt = 0.05
fourth_ed = (moving_pair(1.0, gt, 7) + 2 * gt**2 / D) / gt**4
assert abs(fourth_ed / fourth_pair - 1) < 0.02


def fourth_continuum(n):
    t, w = np.polynomial.legendre.leggauss(n)
    x, w = np.tan(pi / 4 * (t + 1)), w * pi / 4
    X, Y = x[:, None], x[None, :]
    lg = np.log(((X + Y)**2 + 2) / ((X - Y)**2 + 2)) / (2 * X * Y)
    body = ((1 + Y**2) / (1 + X**2) + 1) * lg
    norm = 2 / pi * np.sum(w / (1 + x**2))
    return -2 / pi**2 * np.sum(np.outer(w, w) * body) + norm


c4 = fourth_continuum(600)
assert abs(c4 - fourth_continuum(300)) < 2e-4
fourth = c4 * alpha**2 * phonon

# Temperature: emission gains n, absorption enters as a principal value.
occ = 1 / np.expm1(phonon * sc.e / (sc.k * temperature))
Qr = q_zone / q0
pv = quad(lambda x: -1 / (x + 1), 0, Qr, weight='cauchy', wvar=1.0)[0]
assert abs(pv - 0.5 * np.log((Qr + 1) / (Qr - 1))) < 1e-7
emission = occ * shift
absorption = occ * 2 * alpha / pi * pv * phonon

# ---------- output ----------
print(f"band mass                        {mass_ratio:.2f} electron masses")
print(f"eps_inf, eps_0, K                {eps_inf:.1f}, {eps_0:.1f}, {K:.4f}")
print(f"LO phonon energy                 {phonon*1e3:.1f} meV")
print(f"lattice constant, gap            {lattice:.2f} nm, {gap:.1f} eV")
print(f"e^2 (Gaussian)                   {e2:.5f} eV nm")
print(f"hbar^2/2m                        {kin:.5f} eV nm^2")
print(f"q0, 1/q0                         {q0:.4f} 1/nm, {1/q0:.3f} nm")
print(f"coupling constant alpha          {alpha:.4f}")
print(f"shift, phonon energy retained    {retained*1e3:.2f} meV")
print(f"same, in eV                      {retained:.4f} eV")
print(f"static pair energy at 1 nm       {static_pair:.4f} eV")
print(f"power of q, adiabatic polar      {p_ad:.4f}")
print(f"power of q, phonon retained      {p_ret:.4f}")
print(f"power of q, adiabatic nonpolar   {p_non:.4f}")
for qmin, val in cut_rows:
    print(f"adiabatic, q > {qmin:.2f} 1/nm        {val*1e3:.1f} meV")
for d, val in broad_rows:
    print(f"adiabatic, broadening {d*1e3:5.0f} meV  {val*1e3:.1f} meV")
print(f"adiabatic at k = {k:.1f} q0          {off_edge*alpha*phonon*1e3:.1f} meV")
print(f"one mode pair, g = {g:.3f} hbar w; energies in g^2/(hbar w):")
print("  q/q0   frozen average   moving lattice   2nd-order frozen")
for row in pair_rows:
    print("  {:5.2f}  {:14.5f}  {:14.5f}  {:14.5f}".format(*row))
print("grids without q=0: N, length (nm), shifts (meV):")
print("    N   length  adiabatic  retained  retained + Gamma sphere")
for n, L, ad, re, co in grid_rows:
    s = alpha * phonon * 1e3
    print(f"  {n:3d}  {L/q0:6.2f}  {ad*s:9.1f}  {re*s:8.1f}  {co*s:8.1f}")
print(f"continuum value, same cubic zone {cube*alpha*phonon*1e3:.1f} meV")
print(f"adiabatic growth with length     "
      f"{slopes[-1]*q0*alpha*phonon*1e3:.2f} meV/nm")
print(f"static 2nd order fails at length {L_fail:.1f} nm")
print(f"zone-sphere radius               {q_zone:.2f} 1/nm")
print(f"shift with zone cutoff           {zone*1e3:.2f} meV")
print(f"same, nonparabolic band          {kane*1e3:.2f} meV")
print(f"fourth-order coefficient         {c4:.4f} alpha^2 hbar w")
print(f"fourth-order shift               {fourth*1e3:.2f} meV")
print(f"phonon occupation at {temperature:.0f} K      {occ:.4f}")
print(f"thermal change, emission         {emission*1e3:.2f} meV")
print(f"thermal change, absorption       {absorption*1e3:.3f} meV")
print("no test failed")
```

It prints:

```
band mass                        0.35 electron masses
eps_inf, eps_0, K                3.0, 10.0, 0.2333
LO phonon energy                 80.0 meV
lattice constant, gap            0.42 nm, 7.8 eV
e^2 (Gaussian)                   1.43996 eV nm
hbar^2/2m                        0.10886 eV nm^2
q0, 1/q0                         0.8573 1/nm, 1.166 nm
coupling constant alpha          1.8002
shift, phonon energy retained    -144.02 meV
same, in eV                      -0.1440 eV
static pair energy at 1 nm       -0.3360 eV
power of q, adiabatic polar      -2.0000
power of q, phonon retained      -0.0024
power of q, adiabatic nonpolar   0.0000
adiabatic, q > 0.10 1/nm        -786.0 meV
adiabatic, q > 0.01 1/nm        -7859.8 meV
adiabatic, broadening     1 meV  -910.8 meV
adiabatic, broadening    10 meV  -288.0 meV
adiabatic, broadening   100 meV  -91.1 meV
adiabatic at k = 0.1 q0          -1131.1 meV
one mode pair, g = 0.002 hbar w; energies in g^2/(hbar w):
  q/q0   frozen average   moving lattice   2nd-order frozen
  10.00        -0.02000        -0.01980        -0.02000
   0.50        -7.99821        -1.60000        -8.00000
   0.05      -431.93849        -1.99501      -800.00000
grids without q=0: N, length (nm), shifts (meV):
    N   length  adiabatic  retained  retained + Gamma sphere
   21    5.56      -85.9     -67.6    -130.5
   41   10.85     -173.0     -96.8    -133.2
   81   21.43     -347.2    -116.6    -135.7
  161   42.60     -695.5    -127.4    -137.1
continuum value, same cubic zone -138.5 meV
adiabatic growth with length     -16.46 meV/nm
static 2nd order fails at length 16.3 nm
zone-sphere radius               14.73 1/nm
shift with zone cutoff           -138.69 meV
same, nonparabolic band          -147.87 meV
fourth-order coefficient         -0.0159 alpha^2 hbar w
fourth-order shift               -4.13 meV
phonon occupation at 300 K      0.0474
thermal change, emission         -6.83 meV
thermal change, absorption       0.253 meV
no test failed
```
